# Random Deposition Without Relaxation: Poisson Column Heights and Square-Root Roughness: test program

```python
# Random deposition without relaxation.
# Result under test: column heights h are Poisson with mean lam = integral of
# the reaction rate per column, so the rms roughness is sqrt(lam) layers.
# For exactly N particles on M columns, h is binomial and the film roughness
# w^2 = mean((h - mean h)^2) has mean (N/M)(1-1/M) and
# variance 2N(N-1)(M-1)/M^4.
# Symbols: d layer thickness, n mean layer number, s reaction probability,
# theta filling probability per self-limiting cycle, delta flux non-uniformity.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.special import gammaln
from scipy.stats import poisson, binom

rng = np.random.default_rng(12345)

# ---------- example parameters (illustrative values) ----------
# s is the probability that an impact adds a unit to the film. It is an assumed
# value, not the total surface loss, which also includes recombination.
thickness_nm = 10.0
growth_nm_s = 0.2
temperature = 500.0
s = 0.3
attempt_hz = 1.0e13
delta = 0.01
a_si_nm = sc.value('lattice parameter of silicon') * 1e9
d = (a_si_nm**3 / 8) ** (1 / 3)          # cube holding one silicon atom
n = thickness_nm / d
rate = growth_nm_s / d
duration = thickness_nm / growth_nm_s
flux_cm2 = rate / s / (d * 1e-7) ** 2
print(f"layer thickness d = {d:.4f} nm")
print(f"film thickness = {thickness_nm:.1f} nm, growth rate = {growth_nm_s:.2f} nm/s")
print(f"deposition time = {duration:.1f} s, temperature = {temperature:.0f} K")
print(f"reaction probability s = {s:.2f}")
print(f"reaction rate per column = {rate:.4f} 1/s")
print(f"impinging radical flux = {flux_cm2:.3e} 1/(cm2 s)")
print(f"mean layer number n = {n:.3f}")
print(f"predicted roughness = {np.sqrt(n):.3f} layers = {d*np.sqrt(n):.3f} nm")
print(f"relative roughness = {100/np.sqrt(n):.2f} % of thickness")

# ---------- master equation with a modulated flux ----------
def modulated_rate(t):
    return rate * (1 + 0.5 * np.sin(2 * np.pi * t / 8.0))

def master(t, p):
    gain = np.concatenate(([0.0], p[:-1]))
    return modulated_rate(t) * (gain - p)

levels = np.arange(130)
start = np.zeros(levels.size)
start[0] = 1.0
sol = solve_ivp(master, (0, duration), start, method='DOP853',
                rtol=1e-10, atol=1e-13, max_step=1.0)
p_num = sol.y[:, -1]
lam = quad(modulated_rate, 0, duration, limit=200)[0]
mean_num = p_num @ levels
var_num = p_num @ (levels - mean_num) ** 2
err_master = np.max(np.abs(p_num - poisson.pmf(levels, lam)))
assert err_master < 1e-8
assert abs(mean_num - lam) < 1e-6 and abs(var_num - lam) < 1e-5
print(f"modulated flux: integrated rate = {lam:.4f} layers")
print(f"master equation: mean = {mean_num:.4f}, variance = {var_num:.4f}")
print(f"largest deviation from Poisson law = {err_master:.1e}")

# ---------- thinning and independence: explicit sum over impingements ----------
sites, hits_per_site = 5, 4.0
q = s / sites
worst_joint = 0.0
for h1 in range(7):
    for h2 in range(7):
        k = np.arange(h1 + h2, 140)
        log_multi = (gammaln(k + 1) - gammaln(h1 + 1) - gammaln(h2 + 1)
                     - gammaln(k - h1 - h2 + 1) + (h1 + h2) * np.log(q)
                     + (k - h1 - h2) * np.log(1 - 2 * q))
        joint = np.sum(poisson.pmf(k, sites * hits_per_site) * np.exp(log_multi))
        product = (poisson.pmf(h1, s * hits_per_site)
                   * poisson.pmf(h2, s * hits_per_site))
        worst_joint = max(worst_joint, abs(joint - product))
assert worst_joint < 1e-11
print(f"joint law minus product of Poisson laws, largest = {worst_joint:.1e}")

# ---------- fixed particle number: all placements enumerated ----------
def film_w2(particles, columns):
    mean = particles / columns * (1 - 1 / columns)
    var = 2 * particles * (particles - 1) * (columns - 1) / columns**4
    return mean, var

m_small, n_small = 3, 7
placements = np.array(list(itertools.product(range(m_small), repeat=n_small)))
h_all = np.stack([(placements == c).sum(axis=1) for c in range(m_small)], axis=1)
w2_all = h_all.var(axis=1)
w2_mean, w2_var = film_w2(n_small, m_small)
freq = np.bincount(h_all[:, 0], minlength=n_small + 1) / len(h_all)
cov = np.mean(h_all[:, 0] * h_all[:, 1]) - (n_small / m_small) ** 2
assert np.allclose(freq, binom.pmf(np.arange(n_small + 1), n_small, 1 / m_small))
assert abs(cov + n_small / m_small**2) < 1e-12
assert abs(w2_all.mean() - w2_mean) < 1e-12
assert abs(w2_all.var() - w2_var) < 1e-12
print(f"{n_small} particles on {m_small} columns, {len(h_all)} placements:")
print(f"  mean w^2 = {w2_all.mean():.5f}, variance of w^2 = {w2_all.var():.5f}")
print(f"  covariance of two columns = {cov:.5f}")

# ---------- binomial law tends to the Poisson law ----------
j = np.arange(80)
distances = []
for columns in (100, 1000, 10000):
    gap = np.abs(binom.pmf(j, 4 * columns, 1 / columns) - poisson.pmf(j, 4.0))
    distances.append(0.5 * gap.sum())
    print(f"n=4, M={columns}: total variation distance = {distances[-1]:.3e}")
assert all(9 < distances[i] / distances[i + 1] < 11 for i in range(2))

# ---------- large film grown by random numbers ----------
side = 256
columns = side * side
heights = np.zeros(columns, dtype=int)
deposited = 0
print(f"simulated film: {side} x {side} columns")
for layers in (1.0, 4.0, 16.0, n):
    target = int(round(layers * columns))
    heights += np.bincount(rng.integers(0, columns, target - deposited),
                           minlength=columns)
    deposited = target
    expected, spread = film_w2(deposited, columns)
    assert abs(heights.var() - expected) < 5 * np.sqrt(spread)
    print(f"  n = {layers:6.3f}: roughness {heights.std():.3f},"
          f" sqrt(n) {np.sqrt(layers):.3f} layers")
cdf = np.cumsum(np.bincount(heights, minlength=130)) / columns
cdf_gap = np.max(np.abs(cdf - poisson.cdf(np.arange(cdf.size), n)))
assert cdf_gap < 2.5 / np.sqrt(columns)
print(f"  largest gap of cumulative distributions = {cdf_gap:.4f}")

# ---------- steps between neighbouring columns ----------
grid = heights.reshape(side, side)
steps = np.concatenate([(grid - np.roll(grid, 1, axis=ax)).ravel() for ax in (0, 1)])
pm = poisson.pmf(levels, n)
far = np.abs(levels[:, None] - levels[None, :]) > 1
steep = np.sum(np.outer(pm, pm)[far])
step_rms = np.sqrt(np.mean(steps**2))
assert abs(step_rms / np.sqrt(2 * n) - 1) < 0.02
assert abs(np.mean(np.abs(steps) > 1) - steep) < 0.01
print(f"rms neighbour step: film {step_rms:.3f}, sqrt(2n) {np.sqrt(2*n):.3f} layers")
print(f"neighbour pairs differing by more than one layer = {100*steep:.1f} %")

# ---------- finite lateral resolution of a probe ----------
for b in (4, 16):
    blocks = side // b
    sums = grid.reshape(blocks, b, blocks, b).sum(axis=(1, 3))
    expected, spread = film_w2(deposited, blocks**2)
    assert abs(sums.var() - expected) < 5 * np.sqrt(spread)
    print(f"averaged over {b*d:.2f} nm: film {d*sums.std()/b**2:.3f} nm,"
          f" formula {d*np.sqrt(n)/b:.3f} nm")

# ---------- self-limiting cycles and non-uniform flux ----------
theta = 0.4
cycles = int(round(n / theta))
law = np.array([1.0])
for _ in range(cycles):
    law = np.convolve(law, [1 - theta, theta])
filled = np.arange(law.size)
n_cyc = law @ filled
var_cyc = law @ (filled - n_cyc) ** 2
assert abs(var_cyc - n_cyc * (1 - theta)) < 1e-9
print(f"self-limiting: {cycles} cycles, theta = {theta:.1f}, n = {n_cyc:.2f}")
print(f"  roughness = {np.sqrt(var_cyc):.3f}, sqrt(n) = {np.sqrt(n_cyc):.3f} layers")
mix = 0.5 * (poisson.pmf(levels, n * (1 + delta)) + poisson.pmf(levels, n * (1 - delta)))
var_mix = mix @ (levels - mix @ levels) ** 2
assert abs(var_mix - (n + (delta * n) ** 2)) < 1e-6
print(f"flux non-uniformity {100*delta:.0f} %: roughness = {np.sqrt(var_mix):.3f} layers")
print(f"  equals shot noise at thickness {d/delta**2:.0f} nm")

# ---------- neglected relaxation and sideways sticking ----------
size = 64
cells = size * size
near = [((i // size) * size + (i + 1) % size, ((i // size + 1) % size) * size + i % size,
         (i // size) * size + (i - 1) % size, ((i // size - 1) % size) * size + i % size)
        for i in range(cells)]
count = int(round(n * cells))
arrivals = rng.integers(0, cells, count).tolist()
turns = rng.integers(0, 4, count).tolist()
chances = rng.random(count).tolist()

def grow_relaxing(probability):
    h = [0] * cells
    for site, turn, chance in zip(arrivals, turns, chances):
        best = site
        if chance < probability:
            around = near[site]
            for m in range(4):
                other = around[(turn + m) % 4]
                if h[other] < h[best]:
                    best = other
        h[best] += 1
    return np.std(h)

relaxed = {}
print(f"same arrivals on {size} x {size} columns, chance to drop to lower neighbour:")
for probability in (0.0, 0.01, 0.1, 1.0):
    relaxed[probability] = grow_relaxing(probability)
    print(f"  chance {probability:.2f}: roughness = {relaxed[probability]:.3f} layers"
          f" = {d*relaxed[probability]:.3f} nm")
expected, spread = film_w2(count, cells)
assert abs(relaxed[0.0] ** 2 - expected) < 5 * np.sqrt(spread)
assert relaxed[0.0] > relaxed[0.1] > relaxed[1.0]

ballistic = [0] * cells
for site in arrivals:
    e, f, g, k4 = near[site]
    ballistic[site] = max(ballistic[site] + 1, ballistic[e], ballistic[f],
                          ballistic[g], ballistic[k4])
assert np.mean(ballistic) > n
print(f"sideways sticking: mean height = {np.mean(ballistic):.2f} layers,"
      f" roughness = {np.std(ballistic):.3f} layers")
print(f"  filled fraction below the film surface = {n/np.mean(ballistic):.3f}")

# ---------- thermal motion ----------
kt_ev = sc.k * temperature / sc.e
barrier = kt_ev * np.log(attempt_hz / rate)
print(f"attempt frequency = {attempt_hz:.1e} 1/s, time per layer = {1/rate:.3f} s")
print(f"barrier for one hop per layer time = {barrier:.3f} eV")
print(f"hops per layer time at 1.0 eV = {attempt_hz/rate*np.exp(-1.0/kt_ev):.1f}")
print("verified")
```

Output:

```
layer thickness d = 0.2716 nm
film thickness = 10.0 nm, growth rate = 0.20 nm/s
deposition time = 50.0 s, temperature = 500 K
reaction probability s = 0.30
reaction rate per column = 0.7365 1/s
impinging radical flux = 3.329e+15 1/(cm2 s)
mean layer number n = 36.825
predicted roughness = 6.068 layers = 1.648 nm
relative roughness = 16.48 % of thickness
modulated flux: integrated rate = 37.2944 layers
master equation: mean = 37.2944, variance = 37.2944
largest deviation from Poisson law = 3.5e-12
joint law minus product of Poisson laws, largest = 5.6e-16
7 particles on 3 columns, 2187 placements:
  mean w^2 = 1.55556, variance of w^2 = 2.07407
  covariance of two columns = -0.77778
n=4, M=100: total variation distance = 2.520e-03
n=4, M=1000: total variation distance = 2.509e-04
n=4, M=10000: total variation distance = 2.507e-05
simulated film: 256 x 256 columns
  n =  1.000: roughness 0.999, sqrt(n) 1.000 layers
  n =  4.000: roughness 1.992, sqrt(n) 2.000 layers
  n = 16.000: roughness 3.993, sqrt(n) 4.000 layers
  n = 36.825: roughness 6.067, sqrt(n) 6.068 layers
  largest gap of cumulative distributions = 0.0025
rms neighbour step: film 8.574, sqrt(2n) 8.582 layers
neighbour pairs differing by more than one layer = 86.1 %
averaged over 1.09 nm: film 0.414 nm, formula 0.412 nm
averaged over 4.34 nm: film 0.105 nm, formula 0.103 nm
self-limiting: 92 cycles, theta = 0.4, n = 36.80
  roughness = 4.699, sqrt(n) = 6.066 layers
flux non-uniformity 1 %: roughness = 6.080 layers
  equals shot noise at thickness 2716 nm
same arrivals on 64 x 64 columns, chance to drop to lower neighbour:
  chance 0.00: roughness = 6.113 layers = 1.660 nm
  chance 0.01: roughness = 5.828 layers = 1.583 nm
  chance 0.10: roughness = 3.907 layers = 1.061 nm
  chance 1.00: roughness = 0.709 layers = 0.192 nm
sideways sticking: mean height = 114.78 layers, roughness = 4.205 layers
  filled fraction below the film surface = 0.321
attempt frequency = 1.0e+13 1/s, time per layer = 1.358 s
barrier for one hop per layer time = 1.303 eV
hops per layer time at 1.0 eV = 1130.5
verified
```
